# Step-flow oxidation of silicon that imitates Langmuir uptake: test program

```python
"""
Result under test: oxide starts at every surface step at t = 0 and advances
one way at constant speed v. If terrace widths L are exponentially distributed
(per terrace) with mean w, the covered fraction is
    theta(t) = 1 - exp(-v t / w),
the same curve as first-order Langmuir uptake with rate constant v / w.
Scaled symbols: s = L / w (width), u = v t / w (time).
Example units: nm, s, Torr, K, eV. Model inputs are round, assumed values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.stats import gamma

rng = np.random.default_rng(12345)


def coverage_from_definition(pdf, u):
    """Covered length over total length, for a density of scaled widths."""
    top = 40.0
    part_full = quad(lambda s: s * pdf(s), 0, u, epsabs=1e-12)[0]
    part_open = u * quad(pdf, u, top, epsabs=1e-12, limit=200)[0]
    total = quad(lambda s: s * pdf(s), 0, top, epsabs=1e-12, limit=200)[0]
    return (part_full + part_open) / total


def exponential_pdf(s):
    return np.exp(-s)


def wigner_pdf(s):
    return 32 / np.pi**2 * s**2 * np.exp(-4 * s**2 / np.pi)


# ---------- example inputs ----------
lattice_nm = const.value("lattice parameter of silicon") * 1e9
step_height = lattice_nm / np.sqrt(3)           # Si(111) bilayer, nm
row_pitch = lattice_nm * np.sqrt(3 / 8)         # atomic rows along steps, nm
miscut_deg = 0.2
speed = 0.4                                     # nm/s, assumed
pressure_torr = 1e-6
gas_kelvin = 300.0
wafer_kelvin = 800.0
nucleation_um2 = 0.01                           # per um^2 per s, assumed
barrier_ev = 0.5                                # assumed

mean_width = step_height / np.tan(np.radians(miscut_deg))
rate = speed / mean_width
tau = 1 / rate
o2_mass = 2 * 15.999 * const.atomic_mass
flux = (pressure_torr * const.torr
        / np.sqrt(2 * np.pi * o2_mass * const.k * gas_kelvin)) * 1e-18
silicon_density = 8 / lattice_nm**3 * step_height   # atoms per nm^2
oxygen_density = 2 * silicon_density                # full SiO2
sticking = oxygen_density * speed / (2 * flux * mean_width)

# ---------- coverage by quadrature of the definition ----------
for u in (0.1, 0.5, 1.0, 2.0, 4.0):
    direct = coverage_from_definition(exponential_pdf, u)
    assert abs(direct - (1 - np.exp(-u))) < 1e-8

# ---------- slope of coverage gives the survival function ----------
other_law = gamma(3, scale=1 / 3)
for u in (0.3, 1.0, 1.8):
    d = 1e-3
    slope = (coverage_from_definition(other_law.pdf, u + d)
             - coverage_from_definition(other_law.pdf, u - d)) / (2 * d)
    assert abs(slope - other_law.sf(u)) < 1e-5

# ---------- automaton: oxide spreads one site per tick ----------
automaton_rows = []
sites = 4_000_000
for step_probability in (0.01, 0.02):
    oxide = rng.random(sites) < step_probability
    terraces = oxide.sum()
    for tick in range(1, 101):
        if tick > 1:
            oxide[1:] |= oxide[:-1].copy()
        if tick in (50, 100):
            u = tick * step_probability
            covered = oxide.mean()
            strips = np.count_nonzero(~oxide[1:] & oxide[:-1])
            strip_width = (sites - oxide.sum()) / strips * step_probability
            # tolerances: sampling noise plus finite site size
            assert abs(covered - (1 - np.exp(-u))) < 0.01
            assert abs(strips / terraces - np.exp(-u)) < 0.01
            assert abs(strip_width - 1) < 0.05
            automaton_rows.append((u, covered, strips / terraces, strip_width))

# ---------- random site filling leaves short bare runs ----------
theta_tau = 1 - np.exp(-1)
filled = rng.random(sites) < theta_tau
runs = np.count_nonzero(~filled[1:] & filled[:-1])
random_run_sites = np.count_nonzero(~filled) / runs
assert abs(random_run_sites * theta_tau - 1) < 0.01

# ---------- advance from both sides of each step ----------
step_count = 100_000
positions = np.sort(rng.random(step_count)) * step_count
probes = rng.uniform(positions[0], positions[-1], 400_000)
right = np.clip(np.searchsorted(positions, probes), 1, step_count - 1)
nearest = np.minimum(probes - positions[right - 1], positions[right] - probes)
two_sided = np.mean(nearest < 0.5)
assert abs(two_sided - (1 - np.exp(-2 * 0.5))) < 0.01

# ---------- Langmuir equation with sticking taken from initial uptake ----------
short_time = 1e-4 * tau
initial_uptake = (oxygen_density * coverage_from_definition(
    exponential_pdf, speed * short_time / mean_width) / short_time)
sticking_from_uptake = initial_uptake / (2 * flux)
assert abs(sticking_from_uptake / sticking - 1) < 1e-3
times = np.array([50.0, 100.0, 200.0, 400.0, 800.0])
langmuir = solve_ivp(
    lambda t, y: 2 * flux * sticking_from_uptake / oxygen_density * (1 - y),
    (0, times[-1]), [0.0], t_eval=times, rtol=1e-9, atol=1e-11).y[0]
step_flow = np.array([coverage_from_definition(exponential_pdf, rate * t)
                      for t in times])
assert np.max(np.abs(langmuir - step_flow)) < 1e-4

# ---------- sampling error for a finite number of terraces ----------
field_terraces = 100
widths = rng.exponential(size=(20_000, field_terraces))
for u in (0.5, 1.0, 2.0):
    sample = np.minimum(widths, u).sum(axis=1) / widths.sum(axis=1)
    q = np.exp(-u)
    predicted = np.sqrt(2 * q * (1 - q - u * q) / field_terraces)
    # leading order in 1/N, hence a few per cent
    assert abs(sample.std() / predicted - 1) < 0.05
    if u == 1.0:
        sampling_error, sampled_error = predicted, sample.std()

# ---------- nucleation factor: random nuclei around a probe point ----------
# Scaled lengths w and times tau; rate set so that the exponent is 1 at u = 1.
trials = 100_000
test_rate = 3 / np.pi
counts = rng.poisson(test_rate * 4, trials)
owner = np.repeat(np.arange(trials), counts)
x, y = rng.uniform(-1, 1, (2, owner.size))
birth = rng.random(owner.size)
reached = np.hypot(x, y) < 1 - birth
hits = np.bincount(owner[reached], minlength=trials)
untouched = np.mean(hits == 0)
assert abs(untouched - np.exp(-np.pi * test_rate / 3)) < 0.008

nucleation_nm2 = nucleation_um2 * 1e-6
nucleation_exponent = np.pi * nucleation_nm2 * speed**2 * tau**3 / 3
nucleation_shift = np.exp(-1) * (1 - np.exp(-nucleation_exponent))

# ---------- non-crossing steps: Wigner spacing; equal spacing ----------
scan = np.linspace(0.05, 3, 60)
wigner_cover = np.array([coverage_from_definition(wigner_pdf, u) for u in scan])
gaps = wigner_cover - (1 - np.exp(-scan))
worst = np.argmax(np.abs(gaps))
wigner_tau = coverage_from_definition(wigner_pdf, 1.0)
equal_tau = min(1.0, speed * tau / mean_width)

# ---------- fronts starved of oxygen on narrow bare strips ----------
capture_width = sticking * mean_width
cell = 0.0025 * mean_width
start_width = (np.arange(6000) + 0.5) * cell
weight = np.exp(-start_width / mean_width)
bare = start_width.copy()
time_steps = int(np.ceil(100 / sticking))
dt = tau / time_steps
for _ in range(time_steps):
    bare -= dt * speed * np.minimum(1, bare / capture_width)
ideal_bare = np.maximum(start_width - speed * tau, 0)
starvation_shift = (np.sum(weight * (bare - ideal_bare))
                    / np.sum(weight * start_width))

# ---------- temperature error of 5 K ----------
boltzmann_ev = const.k / const.e
speed_factor = np.exp(barrier_ev / boltzmann_ev
                      * (1 / wafer_kelvin - 1 / (wafer_kelvin + 5)))
temperature_shift = np.exp(-1) - np.exp(-speed_factor)

# ---------- output ----------
print(f"Si(111) bilayer step height: {step_height:.4f} nm")
print(f"miscut: {miscut_deg:.1f} degrees")
print(f"mean terrace width w: {mean_width:.1f} nm")
print(f"front speed v (assumed): {speed:.2f} nm/s")
print(f"rate constant v/w: {rate:.5f} 1/s")
print(f"time constant w/v: {tau:.1f} s")
print(f"half-coverage time: {np.log(2) * tau:.1f} s")
print(f"O2 pressure: {pressure_torr:.1e} Torr")
print(f"gas temperature: {gas_kelvin:.0f} K")
print(f"wafer temperature: {wafer_kelvin:.0f} K")
print(f"exposure at t = w/v: {pressure_torr * tau:.3e} Torr s")
print(f"O2 flux: {flux:.3f} molecules/(nm^2 s)")
print(f"oxygen in oxidized bilayer: {oxygen_density:.2f} atoms/nm^2")
print(f"apparent initial sticking: {sticking:.4f}")
for t, a, b in zip(times, step_flow, langmuir):
    print(f"t = {t:.0f} s: coverage {a:.4f}, Langmuir equation {b:.4f}")
for angle in (0.1, 0.2, 0.4):
    width = step_height / np.tan(np.radians(angle))
    print(f"miscut {angle:.1f} deg: w = {width:.1f} nm, "
          f"w/v = {width / speed:.1f} s")
print("automaton: u, coverage, strips left/terraces, strip width/w")
for row in automaton_rows:
    print("  {:.1f}  {:.4f}  {:.4f}  {:.3f}".format(*row))
print(f"two-sided advance, u = 0.5: simulated coverage {two_sided:.4f}")
print(f"coverage at t = w/v, exponential widths: {theta_tau:.4f}")
print(f"coverage at t = w/v, Wigner widths: {wigner_tau:.4f}")
print(f"coverage at t = w/v, equal widths: {equal_tau:.4f}")
print(f"largest Wigner gap: {gaps[worst]:.4f} at u = {scan[worst]:.2f}")
print(f"atomic row pitch: {row_pitch:.4f} nm")
print(f"random filling, sites one row pitch apart, mean bare run at t = w/v: "
      f"{random_run_sites * row_pitch:.3f} nm")
print(f"sampling error, {field_terraces} terraces, t = w/v: "
      f"formula {sampling_error:.4f}, simulated {sampled_error:.4f}")
print(f"nucleation rate (assumed): {nucleation_um2:.2f} 1/(um^2 s)")
print(f"nucleation exponent at t = w/v: {nucleation_exponent:.4f}")
print(f"coverage gain by nucleation, at most: {nucleation_shift:.4f}")
print(f"nucleation test, exponent 1: untouched fraction {untouched:.4f}")
print(f"oxygen capture width: {capture_width:.2f} nm")
print(f"coverage loss by starved fronts (all landing oxygen usable): {starvation_shift:.2e}")
print(f"activation energy (assumed): {barrier_ev:.2f} eV")
print(f"speed change for +5 K: {100 * (speed_factor - 1):.2f} percent")
print(f"coverage change for +5 K at t = w/v: {temperature_shift:.4f}")
print("success")
```

Output:

```
Si(111) bilayer step height: 0.3136 nm
miscut: 0.2 degrees
mean terrace width w: 89.8 nm
front speed v (assumed): 0.40 nm/s
rate constant v/w: 0.00445 1/s
time constant w/v: 224.6 s
half-coverage time: 155.7 s
O2 pressure: 1.0e-06 Torr
gas temperature: 300 K
wafer temperature: 800 K
exposure at t = w/v: 2.246e-04 Torr s
O2 flux: 3.585 molecules/(nm^2 s)
oxygen in oxidized bilayer: 31.32 atoms/nm^2
apparent initial sticking: 0.0194
t = 50 s: coverage 0.1996, Langmuir equation 0.1996
t = 100 s: coverage 0.3594, Langmuir equation 0.3594
t = 200 s: coverage 0.5896, Langmuir equation 0.5896
t = 400 s: coverage 0.8316, Langmuir equation 0.8315
t = 800 s: coverage 0.9716, Langmuir equation 0.9716
miscut 0.1 deg: w = 179.7 nm, w/v = 449.1 s
miscut 0.2 deg: w = 89.8 nm, w/v = 224.6 s
miscut 0.4 deg: w = 44.9 nm, w/v = 112.3 s
automaton: u, coverage, strips left/terraces, strip width/w
  0.5  0.3939  0.6089  1.001
  1.0  0.6335  0.3699  0.996
  1.0  0.6355  0.3648  0.999
  2.0  0.8676  0.1332  0.993
two-sided advance, u = 0.5: simulated coverage 0.6327
coverage at t = w/v, exponential widths: 0.6321
coverage at t = w/v, Wigner widths: 0.8306
coverage at t = w/v, equal widths: 1.0000
largest Wigner gap: 0.2079 at u = 1.20
atomic row pitch: 0.3326 nm
random filling, sites one row pitch apart, mean bare run at t = w/v: 0.526 nm
sampling error, 100 terraces, t = w/v: formula 0.0441, simulated 0.0437
nucleation rate (assumed): 0.01 1/(um^2 s)
nucleation exponent at t = w/v: 0.0190
coverage gain by nucleation, at most: 0.0069
nucleation test, exponent 1: untouched fraction 0.3670
oxygen capture width: 1.75 nm
coverage loss by starved fronts (all landing oxygen usable): 6.97e-05
activation energy (assumed): 0.50 eV
speed change for +5 K: 4.61 percent
coverage change for +5 K at t = w/v: 0.0166
success
```
